# Finding a positron trapping rate from bulk, vacancy and average lifetimes: verification in Python

```python
"""Positron trapping rate from three lifetimes.

Result under test:
    kappa = (1/tau_b) * (tau_av - tau_b) / (tau_v - tau_av)
tau_b  : lifetime in the perfect lattice
tau_v  : lifetime in the vacancy
tau_av : mean age at annihilation
kappa  : trapping rate per free positron (all start free, no escape)
Internally times are in ns and rates in 1/ns = 1e9 1/s.
The independent road integrates the rate equations in time and searches
for the trapping rate that reproduces the required mean age.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

tau_b, tau_v, tau_av = 0.218, 0.270, 0.240
lam_b, lam_v = 1 / tau_b, 1 / tau_v


def trapping_rate(bulk, vacancy, average):
    return (average - bulk) / (bulk * (vacancy - average))


def evolve(kappa, escape=0.0, ion_rate=0.0, delay=0.0,
           source=0.0, tau_source=1.5, t_end=60.0, times=None):
    """Populations: bulk, vacancy, ion trap, source; then the accumulated
    age at annihilation and the fraction annihilated in vacancies."""
    def make_rhs(k):
        def rhs(t, y):
            bulk, vac, ion, src = y[:4]
            deaths = (lam_b * (bulk + ion) + lam_v * vac
                      + src / tau_source)
            return [-(lam_b + k + ion_rate) * bulk + escape * vac,
                    k * bulk - (lam_v + escape) * vac,
                    ion_rate * bulk - lam_b * ion,
                    -src / tau_source,
                    t * deaths,
                    lam_v * vac]
        return rhs
    state = np.array([1 - source, 0.0, 0.0, source, 0.0, 0.0])
    options = dict(method="DOP853", rtol=1e-9, atol=1e-12)
    if delay > 0:
        first = solve_ivp(make_rhs(0.0), (0, delay), state, **options)
        state = first.y[:, -1]
    return solve_ivp(make_rhs(kappa), (delay, t_end), state,
                     t_eval=times, **options)


def search_rate(**effects):
    """Trapping rate that gives the mean age tau_av in the simulation."""
    return brentq(lambda k: evolve(k, **effects).y[4, -1] - tau_av,
                  0.1, 20.0, xtol=1e-9)


# Main result against the simulated mean age at annihilation
kappa = trapping_rate(tau_b, tau_v, tau_av)
kappa_search = search_rate()
assert abs(kappa_search / kappa - 1) < 1e-5
assert abs(kappa_search - 3.4) < 0.05

# Fraction annihilated in vacancies, and times spent free and trapped
eta = kappa / (lam_b + kappa)
run = evolve(kappa)
assert abs(run.y[5, -1] - eta) < 1e-6
assert abs((tau_av - tau_b) / (tau_v - tau_b) - run.y[5, -1]) < 1e-6
time_free = 1 / (lam_b + kappa)
time_trapped = kappa * tau_v * time_free

# Two-component spectrum against the simulated survival curve
tau_1 = 1 / (lam_b + kappa)
I_2 = kappa / (lam_b + kappa - lam_v)
I_1 = 1 - I_2
sample_times = np.linspace(0, 1.5, 16)
curve = evolve(kappa, t_end=1.5, times=sample_times)
alive = curve.y[0] + curve.y[1]
two_exp = (I_1 * np.exp(-sample_times / tau_1)
           + I_2 * np.exp(-sample_times / tau_v))
assert np.max(np.abs(alive - two_exp)) < 1e-7
fine = np.linspace(0, 12, 24001)
area_curve = evolve(kappa, t_end=12.0, times=fine)
area_free = np.trapezoid(area_curve.y[0], fine) if hasattr(
    np, "trapezoid") else np.trapz(area_curve.y[0], fine)
area_trap = np.trapezoid(area_curve.y[1], fine) if hasattr(
    np, "trapezoid") else np.trapz(area_curve.y[1], fine)
assert abs(area_free - time_free) < 1e-5
assert abs(area_trap - time_trapped) < 1e-5

# Relative change of kappa per unit change of each lifetime
slope_av = 1 / (tau_av - tau_b) + 1 / (tau_v - tau_av)
slope_v = -1 / (tau_v - tau_av)
slope_b = -1 / tau_b - 1 / (tau_av - tau_b)
lifetimes = np.array([tau_b, tau_v, tau_av])
step = 1e-6
for index, slope in enumerate((slope_b, slope_v, slope_av)):
    shift = np.zeros(3)
    shift[index] = step
    numeric = (np.log(trapping_rate(*(lifetimes + shift)))
               - np.log(trapping_rate(*(lifetimes - shift)))) / (2 * step)
    assert abs(numeric / slope - 1) < 1e-5
ps = 1e-3
error_total = ps * np.sqrt(slope_av**2 + slope_v**2 + slope_b**2)

# Escape from the vacancy, tested at a rate large enough to matter
test_escape = 0.5
assert abs(search_rate(escape=test_escape)
           / (kappa * (1 + test_escape * tau_v)) - 1) < 1e-5

# Silicon: atomic density, illustrative trapping coefficient, cold sample.
# The coefficient is of room-temperature order. A realistic cold value is
# larger, giving fewer vacancies and a stronger effect of the ions.
temperature = 50.0
mu = 2e15                     # 1/s, negative vacancy; nearer 1e16 when cold
lattice = const.physical_constants["lattice parameter of silicon"][0]
atoms = 8 / (lattice * 100)**3                     # 1/cm^3
capture = mu / atoms                              # cm^3/s
vacancies = kappa * 1e9 / capture                  # 1/cm^3

# Thermal density of free positron states against a sum over box levels
kT = const.k * temperature
n_T = (const.m_e * kT / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
box = 200e-9
level = np.arange(-400, 401)
energy = const.h**2 * level**2 / (2 * const.m_e * box**2)
n_box = (np.sum(np.exp(-energy / kT)) / box)**3 * 1e-6
assert abs(n_box / n_T - 1) < 1e-8
kT_eV = kT / const.e
binding_1pc = kT_eV * np.log(capture * n_T * tau_v * 1e-9 / 0.01)

# Negative ions that hold positrons with the bulk lifetime
ions, ion_binding = 1e16, 0.05
ion_rate = capture * ions * 1e-9
ion_escape = capture * n_T * np.exp(-ion_binding / kT_eV)
assert ion_escape * tau_b * 1e-9 < 1e-2            # escape negligible at this binding
kappa_ions = kappa * (1 + ion_rate * tau_b)
assert abs(search_rate(ion_rate=ion_rate) / kappa_ions - 1) < 1e-5

# Trapping that starts only after the positron has slowed down
delay = 0.010
eta_delay = eta * np.exp(lam_b * delay)
kappa_delay = lam_b * eta_delay / (1 - eta_delay)
assert abs(search_rate(delay=delay) / kappa_delay - 1) < 1e-5

# Source signal left in the measured average
fraction, tau_source = 0.001, 1.5
clean_av = (tau_av - fraction * tau_source) / (1 - fraction)
kappa_source = trapping_rate(tau_b, tau_v, clean_av)
assert abs(search_rate(source=fraction, tau_source=tau_source)
           / kappa_source - 1) < 1e-5

# Larger trap assumed instead of the single vacancy
tau_large = 0.300
kappa_large = trapping_rate(tau_b, tau_large, tau_av)
tau_1_large = 1 / (lam_b + kappa_large)


def percent(value):
    return f"{100 * (value / kappa - 1):+.1f} %"


print(f"bulk lifetime: {tau_b*1e3:.0f} ps")
print(f"vacancy lifetime: {tau_v*1e3:.0f} ps")
print(f"average lifetime: {tau_av*1e3:.0f} ps")
print(f"bulk annihilation rate: {lam_b:.3f}e9 1/s")
print(f"vacancy annihilation rate: {lam_v:.3f}e9 1/s")
print(f"ratio (av-bulk)/(vac-av): {(tau_av-tau_b)/(tau_v-tau_av):.4f}")
print(f"trapping rate, formula: {kappa:.3f}e9 1/s")
print(f"trapping rate, simulation search: {kappa_search:.3f}e9 1/s")
print(f"trapping rate, two figures: {kappa:.1f}e9 1/s")
print(f"mean time free: {time_free*1e3:.1f} ps")
print(f"mean time trapped: {time_trapped*1e3:.1f} ps")
print(f"fraction annihilating in vacancies: {eta:.3f}")
print(f"short component tau_1: {tau_1*1e3:.1f} ps")
print(f"intensity I_1: {I_1:.3f}")
print(f"intensity I_2: {I_2:.3f}")
print(f"I_1*tau_1: {I_1*tau_1*1e3:.1f} ps")
print(f"I_2*tau_2: {I_2*tau_v*1e3:.1f} ps")
print(f"first-order change per +1 ps in average: {100*ps*slope_av:+.1f} %")
print(f"first-order change per +1 ps in vacancy: {100*ps*slope_v:+.1f} %")
print(f"first-order change per +1 ps in bulk: {100*ps*slope_b:+.1f} %")
print(f"independent 1 ps errors combined: {100*error_total:.1f} %")
print(f"same, absolute: {kappa*error_total:.2f}e9 1/s")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT_eV*1e3:.2f} meV")
print(f"silicon atomic density: {atoms:.2e} 1/cm^3")
print(f"trapping coefficient (room-temp. order): {mu:.0e} 1/s")
print(f"coefficient / atomic density: {capture:.1e} cm^3/s")
print(f"vacancy concentration: {vacancies:.1e} 1/cm^3")
print(f"same, coefficient doubled: {vacancies/2:.1e} 1/cm^3")
print(f"same, coefficient halved: {vacancies*2:.1e} 1/cm^3")
print(f"thermal state density n_T: {n_T:.2e} 1/cm^3")
print(f"binding for 1 % escape effect: {binding_1pc:.3f} eV")
print(f"ion concentration: {ions:.0e} 1/cm^3")
print(f"ion binding energy (rough): {ion_binding:.2f} eV")
print(f"ion capture rate: {ion_rate:.2f}e9 1/s")
print(f"escape rate from ions: {ion_escape:.1e} 1/s")
print(f"kappa with ions: {kappa_ions:.2f}e9 1/s, {percent(kappa_ions)}")
print(f"slowing-down delay (rough): {delay*1e3:.0f} ps")
print(f"kappa with delay: {kappa_delay:.2f}e9 1/s, "
      f"{percent(kappa_delay)}")
print(f"source fraction left in: {100*fraction:.1f} %")
print(f"source lifetime (rough): {tau_source*1e3:.0f} ps")
print(f"average without source: {clean_av*1e3:.2f} ps")
print(f"kappa without source: {kappa_source:.2f}e9 1/s, "
      f"{percent(kappa_source)}")
print(f"larger trap lifetime (rough): {tau_large*1e3:.0f} ps")
print(f"kappa for larger trap: {kappa_large:.2f}e9 1/s, "
      f"{percent(kappa_large)}")
print(f"tau_1 for larger trap: {tau_1_large*1e3:.1f} ps")
print("verified")
```

Output:

```
bulk lifetime: 218 ps
vacancy lifetime: 270 ps
average lifetime: 240 ps
bulk annihilation rate: 4.587e9 1/s
vacancy annihilation rate: 3.704e9 1/s
ratio (av-bulk)/(vac-av): 0.7333
trapping rate, formula: 3.364e9 1/s
trapping rate, simulation search: 3.364e9 1/s
trapping rate, two figures: 3.4e9 1/s
mean time free: 125.8 ps
mean time trapped: 114.2 ps
fraction annihilating in vacancies: 0.423
short component tau_1: 125.8 ps
intensity I_1: 0.208
intensity I_2: 0.792
I_1*tau_1: 26.2 ps
I_2*tau_2: 213.8 ps
first-order change per +1 ps in average: +7.9 %
first-order change per +1 ps in vacancy: -3.3 %
first-order change per +1 ps in bulk: -5.0 %
independent 1 ps errors combined: 9.9 %
same, absolute: 0.33e9 1/s
temperature: 50 K
thermal energy kT: 4.31 meV
silicon atomic density: 4.99e+22 1/cm^3
trapping coefficient (room-temp. order): 2e+15 1/s
coefficient / atomic density: 4.0e-08 cm^3/s
vacancy concentration: 8.4e+16 1/cm^3
same, coefficient doubled: 4.2e+16 1/cm^3
same, coefficient halved: 1.7e+17 1/cm^3
thermal state density n_T: 8.54e+17 1/cm^3
binding for 1 % escape effect: 0.029 eV
ion concentration: 1e+16 1/cm^3
ion binding energy (rough): 0.05 eV
ion capture rate: 0.40e9 1/s
escape rate from ions: 3.1e+05 1/s
kappa with ions: 3.66e9 1/s, +8.7 %
slowing-down delay (rough): 10 ps
kappa with delay: 3.65e9 1/s, +8.4 %
source fraction left in: 0.1 %
source lifetime (rough): 1500 ps
average without source: 238.74 ps
kappa without source: 3.04e9 1/s, -9.5 %
larger trap lifetime (rough): 300 ps
kappa for larger trap: 1.68e9 1/s, -50.0 %
tau_1 for larger trap: 159.5 ps
verified
```
